# Minimum work to remove one joule at 4 K and 77 K

**Question.** A chip runs cold, either near 4 K, where superconducting electronics is cooled by liquid helium, or near 77 K, the temperature of boiling liquid nitrogen. Its refrigerator rejects heat to surroundings at 300 K. What is the least work needed to remove one joule from the chip, how does that work scale with temperature, and what does it imply for cold interconnects?

**Answer.** The minimum is 74 J at 4 K and 2.90 J at 77 K. It follows from one energy balance and one entropy balance.

**The bound**

Let the cold body have constant absolute temperature $T_c$ and the surroundings constant absolute temperature $T_h>T_c$. In one or more complete cycles the refrigerator takes heat $Q_c$ from the cold body, receives work $W$, and delivers heat $Q_h$ to the surroundings. All three quantities are counted positive in these directions. After complete cycles the machine is back in its initial state, so its energy is unchanged:

$$Q_h=Q_c+W .$$

Its entropy is unchanged too. The cold body loses entropy $Q_c/T_c$ and the surroundings gain $Q_h/T_h$. Work carries no entropy. The total entropy change is therefore

$$S_{\rm gen}=\frac{Q_h}{T_h}-\frac{Q_c}{T_c}\ge 0 ,$$

where the inequality is the second law. Substituting the energy balance gives

$$S_{\rm gen}=\frac{Q_c+W}{T_h}-\frac{Q_c}{T_c}.$$

Multiply by $T_h$ and solve for $W$:

$$W=Q_c\left(\frac{T_h}{T_c}-1\right)+T_hS_{\rm gen}.$$

The last term cannot be negative, so the minimum work is

$$W_{\min}=Q_c\left(\frac{T_h}{T_c}-1\right).$$

For $Q_c=1$ J and $T_h=300$ K,

$$W_{\min}(4\ {\rm K})=\frac{300}{4}-1=74\ {\rm J},$$

$$W_{\min}(77\ {\rm K})=\frac{300}{77}-1=2.896\ {\rm J}.$$

The surroundings receive this work as well as the original joule: 75 J in the first case and 3.896 J in the second.

**Why the minimum can be approached**

A bound is useful as an estimate of the minimum if some process can approach it. Consider one mole of an ideal gas, with gas constant $R$ and a heat capacity $C_V(T)$ that may depend on temperature. The gas passes through four slow steps:

1. It expands at $T_c$ from volume $V_1$ to $V_2$, absorbing heat.
2. It is compressed without heat exchange to $V_3$, which warms it to $T_h$.
3. It is compressed at $T_h$ to $V_4$, rejecting heat.
4. It expands without heat exchange back to $V_1$ and $T_c$.

The internal energy of an ideal gas depends on temperature alone. On an isotherm the heat absorbed therefore equals the work done by the gas. With pressure $p=RT/V$,

$$Q_c=\int_{V_1}^{V_2}\frac{RT_c}{V}\,dV=RT_c\ln\frac{V_2}{V_1}.$$

On the hot isotherm the gas is compressed, and the heat it rejects is

$$Q_h=RT_h\ln\frac{V_3}{V_4}.$$

On an adiabat no heat enters, so $C_V\,dT=-p\,dV=-RT\,dV/V$. Dividing by $T$ and integrating along step 2 gives

$$\int_{T_c}^{T_h}\frac{C_V}{T}\,dT=-R\ln\frac{V_3}{V_2}=R\ln\frac{V_2}{V_3}.$$

Step 4 runs from $T_h$ to $T_c$. Reversing the limits of its temperature integral gives

$$\int_{T_c}^{T_h}\frac{C_V}{T}\,dT=R\ln\frac{V_1}{V_4}.$$

The left-hand sides are the same, so $V_2/V_3=V_1/V_4$, or $V_2/V_1=V_3/V_4$. The two logarithms in the heats are then equal, and

$$\frac{Q_h}{Q_c}=\frac{T_h}{T_c}.$$

This makes $S_{\rm gen}=0$ and gives $W=Q_h-Q_c=W_{\min}$. The heat capacity has dropped out. The ideal gas is a model here, not a proposed refrigerant for 4 K. The cycle reaches the bound in the limit of vanishing friction and vanishing temperature differences during heat exchange. With a finite thermal conductance, a vanishing temperature difference means a vanishing heat flow, so the limit is one of zero cooling power.

**How the work scales**

Write the minimum as

$$W_{\min}=\frac{Q_c}{T_c}(T_h-T_c).$$

The first factor is the entropy to be removed, and the second is the temperature interval through which it must be lifted. At 4 K one joule carries 250 mJ/K, and $0.250\times296=74$ J. At 77 K it carries 12.987 mJ/K, and $0.012987\times223=2.896$ J. From 77 K to 4 K the interval grows by a factor of $296/223=1.33$, while the entropy carried by the same joule grows by a factor of $77/4=19.25$. Their product is the ratio of 25.55 between the two works, so most of that ratio comes from the entropy.

There are two simple limits. For $T_c\ll T_h$,

$$W_{\min}\approx Q_c\frac{T_h}{T_c},$$

so halving the cold temperature roughly doubles the work. For a small interval $\Delta T=T_h-T_c$, the work is $Q_c\Delta T/T_c$ and goes to zero with $\Delta T$.

The formula assumes that all the heat leaves at one temperature. Cooling an object down is a different case, because its early heat is removed while it is still warm. Let the object have constant heat capacity $C$ and start at $T_h$. When its temperature falls from $T$ to $T-dT$, it gives up heat $C\,dT$, which needs work $(T_h/T-1)C\,dT$. Summing over the cool-down gives

$$W_{\rm cool}=C\int_{T_c}^{T_h}\left(\frac{T_h}{T}-1\right)dT
=C\left[T_h\ln\frac{T_h}{T_c}-(T_h-T_c)\right].$$

In this constant-$C$ model the work grows logarithmically as $T_c$ falls, not as $1/T_c$. The figures of 74 J and 2.90 J apply to heat produced or arriving at the cold stage after cool-down.

**What an intermediate stage can do**

Suppose one reversible refrigerator lifts heat from $T_c$ to an intermediate temperature $T_m$, and a second lifts it from $T_m$ to $T_h$. The first delivers $Q_m=Q_cT_m/T_c$ to the second. The total work is

$$W_1+W_2=Q_c\left(\frac{T_m}{T_c}-1\right)+Q_c\frac{T_m}{T_c}\left(\frac{T_h}{T_m}-1\right).$$

Multiplying out the second term gives $Q_cT_h/T_c-Q_cT_m/T_c$. The terms in $T_m$ cancel, leaving $W_{\min}$. For one joule at 4 K and $T_m=77$ K, the first stage needs 18.25 J and passes on 19.25 J. The second needs 55.75 J. The total is again 74 J.

Staging therefore does not lower the ideal cost of a joule that starts at 4 K. It helps with heat leaking inward along leads and supports: a joule intercepted at 77 K has a minimum cost of 2.90 J, while the same joule allowed to reach 4 K costs at least 74 J.

**How far real refrigerators lie above the minimum**

Heat exchangers need finite temperature differences. Take a working substance 0.5 K colder than the 4 K stage and 10 K warmer than the surroundings, with an otherwise reversible cycle. It operates between 3.5 K and 310 K, so

$$W=\frac{310}{3.5}-1=87.57\ {\rm J}.$$

This is 18.3% above the minimum of 74 J. The entropy generated in the two exchangers is 45.238 mJ/K, and $300\times0.045238=13.57$ J accounts for the excess. At 77 K, with a cold-side drop of 5 K and the same warm-side drop, the work is $310/72-1=3.306$ J, or 14.1% above its minimum. These temperature drops are chosen values.

Real machines also have losses in compressors, expanders and internal heat exchange. Define the fraction of Carnot performance as $\eta=W_{\min}/W$, with all losses included. A rough value for a large plant is 0.2, which gives

$$W(4\ {\rm K})=\frac{74}{0.2}=370\ {\rm J},\qquad W(77\ {\rm K})=\frac{2.896}{0.2}=14.5\ {\rm J}.$$

For a small 4 K cooler a rough value is 0.01, giving 7400 J per joule removed. Real refrigerators are not reversible. With these rough fractions, all their losses together raise the work by a factor of 5 to 100, far more than the chosen exchanger drops alone do. The minimum is a floor for the electricity demand, not a forecast of it.

**When a colder interconnect saves energy**

The heat made on a chip was itself supplied as electrical energy. The total supplied is therefore $Q_c+W$. Compare a line at $T_h$ with the same line at $T_c$, holding the current and running time fixed. Let $r=R_c/R_h$ be the ratio of cold to warm resistance. If the warm line dissipates $Q_0$, the cold line dissipates $rQ_0$, because Joule heating at fixed current is proportional to resistance. Assume that the warm line needs no refrigeration work. The cold total is

$$E_c=rQ_0\left[1+\frac{1}{\eta}\left(\frac{T_h}{T_c}-1\right)\right].$$

For an ideal refrigerator, $\eta=1$ and the bracket is $T_h/T_c$. Cooling then saves energy if

$$r<\frac{T_c}{T_h}.$$

The threshold is 0.257 at 77 K and 0.0133 at 4 K. A superconducting line carrying a steady current well below its critical current has negligible resistive loss and meets the condition. Heat from its leads and from neighbouring circuits must still be removed.

For a copper power line, take $r=0.2$ between 77 K and 300 K as a rough value. Pure bulk copper has a lower ratio, about 0.12. Scattering by defects and surfaces remains on cooling and raises the ratio, especially in narrow lines. If the warm line dissipates 1 J, the cold line dissipates 0.2 J. With an ideal refrigerator the total is $0.2\times3.896=0.779$ J, a saving. With $\eta=0.2$ it is $0.2\times(1+14.5)=3.10$ J, about three times the warm-line energy.

The break-even efficiency follows from $E_c=Q_0$. Writing $w=T_h/T_c-1$,

$$r+\frac{rw}{\eta}=1\quad\Longrightarrow\quad \eta=\frac{rw}{1-r}=\frac{0.2\times2.896}{0.8}=0.724 .$$

This is well above the rough plant value of 0.2. For pure bulk copper, $r=0.12$ lowers the break-even efficiency to 0.39, which is still above 0.2. On this energy count alone, cooling the copper line with such a plant does not pay. The comparison leaves out any gain in speed or transistor performance.

Signal lines need a separate argument because their current is not fixed. Let an initially uncharged capacitance $C_L$ charge through resistance $R_L$ from a constant voltage $V$. The current is $(V/R_L)e^{-t/(R_LC_L)}$, and the heat is

$$\int_0^\infty\frac{V^2}{R_L}e^{-2t/(R_LC_L)}\,dt
=\frac{V^2}{R_L}\,\frac{R_LC_L}{2}=\frac{C_LV^2}{2}.$$

The resistance cancels. For 100 fF and 0.7 V the heat is 24.5 fJ at both 1000 and 200 ohm. Lower resistance makes charging faster but does not reduce this heat. If the capacitance is unchanged and all the heat is released at the cold stage, even ideal refrigeration requires $V^2$ to fall below $T_c/T_h$ times its warm value before the charging loss, with its cooling work included, becomes smaller.
